Collapse, revival and cat states of the Kerr oscillator: limits and scaling

1. The model and its dimensionless groups

A single optical mode has annihilation operator a, with [a, a†] = 1, and photon number n = a†a. In the frame rotating at the mode frequency its Hamiltonian is H = ħχn², with χ > 0. The mode is undriven and loses energy at the rate κ into a Markovian reservoir at zero temperature, so its density operator obeys the Lindblad equation

dρ/dt = −iχ[n², ρ] + κ(aρa† − nρ/2 − ρn/2).   (1)

At t = 0 the mode is in the coherent state |α⟩, with number-state amplitudes e^(−N/2) αⁿ/√(n!) and mean photon number N = |α|². Complex conjugation of (1) in the number basis reverses the sign of χ. For negative χ, therefore, use |χ|, replace α by α* and conjugate the result.

Predict, before reading on: how many independent pure numbers control the evolution?

The constant ħ has cancelled from (1). Both χ and κ are rates, so 1/χ can serve as the unit of time. The phase of α is removed by a rotation of phase space, which leaves (1) unchanged. Three numbers remain:

τ = χt,   γ = κ/χ,   N.

Every characteristic time is thus 1/χ times a function of N and γ. Sections 2 to 4 take γ = 0, and the later sections restore the loss.

2. The mean amplitude without loss

Predict: the photon number has standard deviation √N, and the transition from n + 1 to n has frequency χ(2n + 1). How long does ⟨a⟩ survive, and can it return?

The frequencies have a spread 2χ√N, which suggests dephasing at τ ∼ 1/√N. They are evenly spaced by 2χ, so their relative phases recur at τ = π.

To confirm this, use the rule a f(n) = f(n + 1) a. The Heisenberg operator is

a(t) = e^(iτn²) a e^(−iτn²) = e^(−iτ(2n+1)) a.

In a coherent state a|α⟩ = α|α⟩, and the Poisson distribution gives ⟨e^(iθn)⟩ = exp[N(e^(iθ) − 1)]. Hence

⟨a⟩ = α e^(−iτ) exp[N(e^(−2iτ) − 1)].   (2)

Define the contrast C = |⟨a⟩|/√⟨n⟩, which equals 1 for a coherent state. Since ⟨n⟩ = N is conserved,

C = exp(−2N sin²τ).   (3)

The contrast returns to 1 at t = π/χ, but there ⟨a⟩ = −α. The state explains the sign: n² and n have the same parity, so e^(−iπn²) = (−1)ⁿ, which turns |α⟩ into |−α⟩. At t = 2π/χ every phase factor is 1 and |α⟩ itself is restored. Neither revival time depends on N.

3. Small and large photon number

Predict: does a weak field collapse at all?

The minimum of (3) is e^(−2N), at τ = π/2. For N ≪ 1,

C = 1 − 2N sin²τ + O(N²),

which is a shallow oscillation. For N ≫ 1 the contrast is lost while τ is still small, and expanding the sine gives

ln C = −2Nτ²(1 − τ²/3 + …).

The leading term is the Gaussian collapse C ≈ exp(−2Nχ²t²). Define the collapse time τ_c as the first time at which C = 1/e. Then

τ_c = arcsin(1/√(2N)) = (2N)^(−1/2) [1 + 1/(12N) + …].   (4)

This time exists for N ≥ 1/2, so N = 1/2 is the crossover between oscillation and collapse. For N = 4, the leading term of (4) is 0.3536, the corrected value is 0.3609, and the arcsine gives 0.3614.

Predict: at large N, does anything happen before the collapse?

By (2), the phase of ⟨a⟩ lags that of α by τ + N sin 2τ. At small τ the part that depends on N is Φ = 2Nτ, which reaches one radian at τ = 1/(2N), well before τ_c.

The same variable controls the noise. The quadrature ae^(−iθ) + a†e^(iθ) has variance 1 in a coherent state. In any state its variance, minimised over θ, is

S = 1 + 2(⟨n⟩ − |⟨a⟩|²) − 2|⟨a²⟩ − ⟨a⟩²|.

The steps that led to (2) also give ⟨a²⟩ = α² e^(−4iτ) exp[N(e^(−4iτ) − 1)], so that

⟨a²⟩/⟨a⟩² = exp[−2iτ + N(e^(−2iτ) − 1)²].

Let N → ∞ at fixed Φ. The ratio becomes 1 − (iΦ + Φ²)/N to first order in 1/N, and therefore |⟨a²⟩ − ⟨a⟩²| → Φ√(1 + Φ²). By (3), ⟨n⟩ − |⟨a⟩|² → Φ². The result is

S = (√(1 + Φ²) − Φ)².   (5)

For small Φ this is 1 − 2Φ + 2Φ² + …. For large Φ, with N → ∞ taken first, it is [1 − 1/(2Φ²) + …]/(4Φ²). A bright lossless field thus has three separate time scales: squeezing at τ ∼ 1/N, collapse at τ ∼ 1/√N and revival at τ ∼ 1.

4. The state between the revivals

Predict: at τ = π/2 and large N the mean amplitude is exponentially small, yet the evolution is unitary and the state is pure. What state is it? Evaluate e^(−iπn²/2) for even and for odd n.

For even n the factor is 1, since n² is a multiple of 4. For odd n it is −i, since n² exceeds a multiple of 4 by one. Both cases are contained in

e^(−iπn²/2) = [e^(−iπ/4) + (−1)ⁿ e^(iπ/4)]/√2.

The factor (−1)ⁿ reverses α, so at t = π/(2χ) the state is the Yurke–Stoler cat

|ψ⟩ = [e^(−iπ/4)|α⟩ + e^(iπ/4)|−α⟩]/√2.   (6)

Now take τ = π/q, with q a positive integer. The factor e^(−iπn²/q) is multiplied by (−1)^q when n increases by q. The function g(n) = (−1)ⁿ e^(−iπn²/q) therefore has period q for even and odd q alike, and it has a finite Fourier series

g(n) = Σₖ bₖ e^(2πikn/q),   bₖ = (1/q) Σₘ g(m) e^(−2πikm/q),

with k and m running from 0 to q − 1. Each term rotates the coherent state, so

|ψ⟩ = Σₖ bₖ |−α e^(2πik/q)⟩.   (7)

To find the weights, write |bₖ|² as a double sum and use g(m + d) g*(m) = g(d) e^(−2πimd/q), with d from 0 to q − 1. The sum over m equals q for d = 0 and vanishes for the other d, which leaves |bₖ|² = 1/q. The state has q components of equal weight, evenly spaced on a circle of radius √N.

Predict: how large can q be before neighbouring components merge?

Two coherent states have an overlap of modulus exp(−|α₁ − α₂|²/2). For neighbours in (7) this is exp[−2N sin²(π/q)], which is the contrast (3) at that same instant. For q ≥ 2, call the components resolved when this overlap is at most 1/e:

2N sin²(π/q) ≥ 1.   (8)

The condition is π/q ≥ τ_c, so the first resolved cat forms once the collapse has taken place. The largest resolved q is the integer part of π/τ_c, which grows as π√(2N). For N = 4 it is 8.

5. What a lost photon does

Predict: removing a photon from a coherent state leaves it unchanged, because a|α⟩ = α|α⟩. Does this remain true during Kerr evolution?

Solve (1) by the quantum-jump expansion, a sum over records of photon losses. Between losses the unnormalised state evolves with M(t) = exp(−iχn²t − κnt/2), and each loss applies √κ a. The rule a f(n) = f(n + 1) a gives, for a loss at time s,

M(s)⁻¹ a M(s) = e^(−iχs − κs/2) e^(−2iχsn) a.

This operator rotates a coherent state by the angle −2χs and multiplies it by a number of modulus √N e^(−κs/2). A record with losses at s₁, …, sₘ therefore leaves the normalised state

e^(−iτn²) |β e^(−iφ)⟩,   β = α e^(−γτ/2),   φ = 2χ(s₁ + … + sₘ).   (9)

Each lost photon turns the whole pattern by an angle that depends on when it was lost. Averaging over the unobserved loss times mixes differently oriented patterns.

The probability density of a record is its squared norm before normalisation. It is the product of one factor κN e^(−κs) for each loss and the squared norm of M(t)|α⟩, which is

P₀ = exp[−N(1 − e^(−γτ))].   (10)

The losses thus form a Poisson process of rate κN e^(−κs), and P₀ is the probability that none has occurred. Every record has the same mean photon number, ⟨n⟩ = |β|² = N e^(−γτ).

For a Poisson process the mean of e^(−iφ) is

exp[γN ∫₀^τ e^(−γu) (e^(−2iu) − 1) du].

Multiply this by (2), with β in place of α and |β|² in place of N. Collecting the exponents gives

⟨a⟩ = α e^(−iτ − γτ/2) exp[−2iN (1 − e^(−(γ+2i)τ))/(γ + 2i)],   (11)

which reduces to (2) at γ = 0. The argument of the last exponential is −2iN ∫₀^τ e^(−(γ+2i)u) du. Its real part gives the contrast, and its imaginary part gives the nonlinear phase lag Θ:

−ln C = 2N ∫₀^τ e^(−γu) sin 2u du = 2N[2 − e^(−γτ)(γ sin 2τ + 2 cos 2τ)]/(γ² + 4),   (12)

Θ = 2N ∫₀^τ e^(−γu) cos 2u du.   (13)

These hold for all N, γ and τ under the premises of (1).

6. Weak loss

Predict: is γ ≪ 1 enough to preserve the revival and the cat?

At the first revival, τ = π, equation (12) gives

−ln C = 4N(1 − e^(−πγ))/(γ² + 4) = πNγ(1 − πγ/2 + …).   (14)

The leading term πNγ is the mean number of photons lost by then. The revival fades at Nγ ∼ 1, so a bright field needs γ ≪ 1/N.

For the cat, the record without losses gives the state (6) with β in place of α. Write N_c = |β|² for the photon number that remains when the cat forms. At τ = π/2, equation (10) becomes

−ln P₀ = N_c(e^(πγ/2) − 1) = (πN_cγ/2)(1 + πγ/4 + …).

Adopt as the criterion for making a cat that it is resolved and that this loss-free record has probability P₀ ≥ 1/2. The second requirement is γ ≤ γ*, where

γ* = (2/π) ln(1 + (ln 2)/N_c) = [2 ln 2/(πN_c)] [1 − (ln 2)/(2N_c) + …],   (15)

and the expansion is for large N_c. A cat with N_c = 4 needs γ ≤ 0.102. The smallest resolved two-component cat has N_c = 1/2 by (8) and needs γ ≤ 0.554. Above that value no photon number meets the criterion for q = 2.

7. Strong loss and the crossovers

Predict: for γ ≫ 1 the field decays long before the revival time. Can it still collapse?

The integrand in (12) consists of half-waves of alternating sign and decreasing size, so the contrast is lowest at the end of the first one, τ = π/2. There

−ln C_min = 4N(1 + e^(−πγ/2))/(γ² + 4).   (16)

The contrast reaches 1/e when N is at least

N_col = (γ² + 4)/[4(1 + e^(−πγ/2))].   (17)

For small γ this is (1/2)(1 + πγ/4 + …), which extends the threshold of Section 3. For large γ it is γ²/4 + 1, up to exponentially small terms. Collapse therefore occurs at any γ if the field is bright enough: the frequency spread 2χ√N has to exceed κ.

Well above this threshold, expand (12) at short times:

−ln C = 2Nτ²(1 − 2γτ/3 + …).

Setting this equal to 1 gives τ_c = (2N)^(−1/2) [1 + γ/(3√(2N)) + …], for N ≫ 1 and γ ≪ √N. Loss delays the collapse of the contrast.

Dividing (14) by (16) shows how much returns:

ln C(π) = (1 − e^(−πγ/2)) ln C_min.

The revival undoes the fraction e^(−πγ/2) of the fall in ln C, whatever N is. For γ ≫ 1 the recovered fraction is exponentially small.

Predict: for γ ≫ 1, which needs more photons, a phase shift of one radian or a collapse?

Let τ → ∞ in (12) and (13):

Θ∞ = 2Nγ/(γ² + 4) = (2N/γ)(1 − 4/γ² + …),

−ln C∞ = 4N/(γ² + 4) = (4N/γ²)(1 − 4/γ² + …).

The phase reaches one radian at N_ph = (γ² + 4)/(2γ) ≈ γ/2, where −ln C∞ is 2/γ. The phase responds to the mean frequency shift 2χN, and the contrast responds to the spread 2χ√N. For γ ≫ 1 there are thus three regimes:

- N ≪ γ/2: the field decays with a small nonlinear phase and a contrast close to 1.
- γ/2 ≪ N ≪ γ²/4: the nonlinear phase is large and the contrast stays close to 1.
- N ≫ γ²/4: the contrast collapses before the energy decays.

Predict: cats with many components form early, at τ = π/q. Can large q and large N outrun the loss?

Apply (8) to the remaining photon number N_c at τ = π/q. Since sin τ is at most τ and at most 1, a resolved cat needs τ ≥ 1/√(2N_c) and N_c ≥ 1/2. Equation (10) then gives

−ln P₀ = N_c(e^(γτ) − 1) ≥ γN_cτ ≥ γ√(N_c/2) ≥ γ/2.   (18)

The earliest formation time falls as 1/√N_c, but the rate of photon loss grows as N_c. Every resolved cat, for any q and N, has P₀ ≤ e^(−γ/2). Raising the photon number helps the collapse and tightens the bound on the cat.

8. A model Si₃N₄ ring

Consider one travelling-wave mode of a ring of radius R, with uniform intensity I over a cross-section A and volume V = 2πRA. Its angular frequency is ω = 2πc/λ, with λ the vacuum wavelength, and its quality factor Q is defined by κ = ω/Q. The refractive index is n₀ + n₂I, where n₀ and n₂ are constants distinct from the photon number n. The premises are an instantaneous response, no dispersion, no coupling to other modes, and n₂I ≪ n₀.

Predict: how does χ scale with the volume?

With n photons the energy density is nħω/V and the intensity is I = nħωc/(n₀V). The resonance frequency is inversely proportional to the index, so it shifts by δω = −ωn₂I/n₀. Match the change of δω per photon to that of the transition frequency χ(2n + 1), and absorb the constant part into the rotating frame. For positive n₂ the coefficient is negative. Following Section 1, let χ denote its magnitude:

χ = ħω²cn₂/(2n₀²V).   (19)

Write the volume in cubic wavelengths in the medium, V = v(λ/n₀)³. Then

γ = 2n₀²V/(Qħωcn₂) = vλ⁴/(πQħc²n₀n₂),   (20)

and the relative index change is n₂I/n₀ = 2χN/ω.

Take λ = 1550 nm. The following round values are assumed for a model of a Si₃N₄ ring, and the results belong to that model: n₀ = 2, n₂ = 2.5 × 10⁻¹⁹ m²/W, R = 25 µm, A = 1 µm² and Q = 1 × 10⁷. To keep the index change small, impose an assumed ceiling of 0.001 on n₂I/n₀. These values give:

- volume: V = 157 µm³, or v = 337
- Kerr coefficient: χ = 9.29 s⁻¹
- loss rate: κ = 1.22 × 10⁸ s⁻¹
- their ratio: χ/κ = 7.64 × 10⁻⁸, or γ = 1.31 × 10⁷
- photon lifetime: 1/κ = 8.23 ns
- cat time: π/(2χ) = 0.169 s
- first revival: π/χ = 0.338 s
- largest photon number under the ceiling: N_max = 6.54 × 10¹⁰

Predict: which of the one-radian phase, the collapse and the cat does this ring reach?

The phase is within reach. It needs N_ph = 6.54 × 10⁶ photons, a stored energy of 0.838 pJ. The relative index change is then 1.00 × 10⁻⁷, below the ceiling.

The collapse needs N_col = 4.28 × 10¹³ photons. The relative index change would be 0.654, which violates the premise n₂I ≪ n₀. At the ceiling, (16) gives −ln C_min = 0.00153, so the contrast stays close to 1 throughout the range of the model.

The cat is out of reach. Its formation takes πγ/2 = 2.06 × 10⁷ photon lifetimes. Starting from N_max, the photon number left at that time has log₁₀⟨n⟩ = −8.92 × 10⁶. The probability of finding any photon is at most ⟨n⟩, so the mode is in the vacuum except for a probability no larger than this. More components do not meet the criterion either, since (18) gives −ln P₀ ≥ 6.54 × 10⁶ for every resolved cat.

Predict: can a smaller or better ring close the gap?

For N_c = 4, the ring's γ exceeds γ* by a factor of 1.29 × 10⁸. By (20), γ is proportional to V/Q at fixed wavelength and index coefficients. At the same volume the cat would need Q = 1.29 × 10¹⁵, a photon lifetime of 1.06 s. Shrinking the mode to one cubic wavelength in the medium, v = 1, at the assumed Q gives γ = 3.88 × 10⁴, which still exceeds γ* by a factor of 3.81 × 10⁵. A mode of that volume would need Q = 3.81 × 10¹² to make the cat.